# Thermal lens of a disc heated by dipole illumination

## 1. Premises and conventions

A transparent disc of radius $R$ and thickness $d$ stands in the pupil plane of a projection lens. The optical axis is $z$, and the coordinates across the disc are $x=r\cos\varphi$, $y=r\sin\varphi$.

- **Heat.** The rim is held at the temperature $T_0$, and the two faces are insulated. The absorbed power density $q$ does not depend on $z$. The conductivity $\kappa$ and the diffusivity $D=\kappa/(\rho c)$ are constants, with $\rho c$ the heat capacity per volume. The temperature rise is $\theta=T-T_0$.
- **Elasticity.** The disc is thin and obeys the plane-stress relations, with Young's modulus $E$, Poisson ratio $\nu$ and expansion coefficient $\alpha$. Its rim is free of traction. Elastic equilibrium is reached at each instant.
- **Optics.** The surroundings have index 1 and the disc has index $n$. The index changes with temperature at the constant rate $dn/dT$; the direct effect of stress on the index is left out of the model. Path changes are kept to first order in $\theta$, along rays parallel to the axis.
- **Sign.** $W$ is the change in optical path, and $f>0$ means a converging lens.

For a converging lens, the air path from height $r$ to the focus exceeds the axial one by $\sqrt{f^2+r^2}-f\simeq r^2/(2f)$. Equal total paths then require

$$W(r)-W(0)=-\frac{r^2}{2f}\qquad\text{to order } r^2. \tag{1}$$

## 2. From temperature to optical path

Let $s=\sigma_{xx}+\sigma_{yy}$. Since $\sigma_{zz}=0$, Hooke's law gives the axial strain

$$\varepsilon_{zz}=\alpha\theta-\frac{\nu}{E}\,s. \tag{2}$$

To find $s$, write the stresses with an Airy function $F$:

$$\sigma_{xx}=\partial_y^2F,\qquad \sigma_{yy}=\partial_x^2F,\qquad \sigma_{xy}=-\partial_x\partial_yF .$$

This satisfies equilibrium and gives $s=\nabla^2F$. Inserting Hooke's law into the compatibility condition $\partial_y^2\varepsilon_{xx}+\partial_x^2\varepsilon_{yy}=2\,\partial_x\partial_y\varepsilon_{xy}$ gives

$$\nabla^2\left(\nabla^2F+E\alpha\theta\right)=0 .$$

Hence

$$s=E\alpha\,(h-\theta),\qquad \nabla^2h=0. \tag{3}$$

The free rim fixes $h$. Without traction, $F$ and $\partial_rF$ can both be set to zero at $r=R$, because adding a linear function to $F$ changes no stress. For every regular harmonic function $g$, Green's identity then gives

$$\int g\,\nabla^2F\,dA=0\quad\Rightarrow\quad \int g\,(\theta-h)\,dA=0. \tag{4}$$

So $h$ is the orthogonal projection of $\theta$ onto the harmonic functions of the disc. Inserting (3) in (2),

$$\varepsilon_{zz}=(1+\nu)\alpha\theta-\nu\alpha h .$$

The index change adds $d\,(dn/dT)\,\theta$ to the path. The thickness change $d\,\varepsilon_{zz}$ replaces surroundings of index 1 by material of index $n$ and adds $(n-1)\,d\,\varepsilon_{zz}$. Therefore

$$W=d\left[\chi\theta-(n-1)\nu\alpha h\right],\qquad \chi=\frac{dn}{dT}+(n-1)(1+\nu)\alpha. \tag{5}$$

**Axisymmetric heating.** The projections of $\theta(r)$ onto $r^m\cos m\varphi$ and $r^m\sin m\varphi$ with $m\ge1$ vanish by the angular integral. What is left of $h$ is the mean of $\theta$ over the disc, a constant. It shifts the whole wavefront and has no focal power, so $\chi$ alone governs the lens.

## 3. Uniformly heated core

Let the power $P$ be absorbed uniformly within $r<w$, where $w<R$:

$$q_0=\frac{P}{\pi w^2d}.$$

The faces are insulated and $q$ is independent of $z$, so the steady $\theta$ depends on $r$ alone. The heat crossing a cylinder of radius $r$ equals the power absorbed inside it:

$$-2\pi r d\,\kappa\,\frac{d\theta}{dr}=\begin{cases}P\,r^2/w^2,& r<w,\\ P,& r>w.\end{cases}$$

Integrate inward from $\theta(R)=0$. Outside the core,

$$\theta=\frac{P}{2\pi\kappa d}\ln\frac Rr .$$

Inside the core, continuity at $r=w$ gives

$$\theta=\frac{P}{4\pi\kappa d}\left[1+2\ln\frac Rw-\frac{r^2}{w^2}\right]. \tag{6}$$

The core temperature is parabolic. With (5), the part of the path that varies with $r$ is

$$W(r)-W(0)=-\frac{\chi P}{4\pi\kappa w^2}\,r^2 .$$

Comparison with (1) gives the focal power

$$\boxed{\frac1f=\frac{\chi P}{2\pi\kappa w^2}} \tag{7}$$

The thickness cancels at fixed absorbed power: a thicker disc is cooler by $1/d$, and the ray crosses it over the length $d$. If $P/d$ is held fixed instead, $P$ and $1/f$ grow in proportion to $d$. The radius $R$ enters the temperature level in (6) but not the focal power.

## 4. Time constants

With the heating off, $\partial_t\theta=D\nabla^2\theta$. Separation of variables with a cold rim and insulated faces gives the modes

$$J_m\!\left(\frac{j_{m,k}r}{R}\right)\cos\frac{p\pi z}{d}\times\{\cos m\varphi,\ \sin m\varphi\},$$

where $j_{m,k}$ is the $k$-th positive zero of $J_m$ and $p=0,1,2,\dots$ Each mode decays at the rate

$$D\left[\frac{j_{m,k}^2}{R^2}+\frac{p^2\pi^2}{d^2}\right].$$

The smallest rate has $p=0$ and the smallest zero. The first zero $j_{m,1}$ increases with $m$, so this is $j_{0,1}$:

$$\boxed{\tau=\frac{R^2}{j_{0,1}^2D}},\qquad j_{0,1}^2= \text{5.78}. \tag{8}$$

This mode is positive throughout $r<R$. Any nonnegative, nonzero heating profile therefore excites it.

**Decay of the focal power.** Write $j_k=j_{0,k}$ and expand the core source as $q=q_0\sum_kG_kJ_0(j_kr/R)$. The norm $\int_0^RJ_0^2(j_kr/R)\,r\,dr=\tfrac12R^2J_1^2(j_k)$ and the integral $\int_0^w J_0(j_kr/R)\,r\,dr=(wR/j_k)J_1(j_kw/R)$ give

$$G_k=\frac{2w}{R}\,\frac{J_1(j_kw/R)}{j_kJ_1^2(j_k)} .$$

In the steady state each mode balances its source, so its amplitude in $\theta$ is $q_0G_kR^2/(\kappa j_k^2)$. Switch the heating off at $t=0$. Each amplitude then decays with $\tau_k=R^2/(j_k^2D)$. Near the axis $J_0(j_kr/R)\simeq1-j_k^2r^2/(4R^2)$, and the factors $j_k^2/R^2$ cancel. For $t>0$, equations (1) and (5) give

$$\frac1{f(t)}=\frac{\chi P}{2\pi\kappa w^2}\sum_kG_k\,e^{-t/\tau_k}. \tag{9}$$

The late decay is $G_1e^{-t/\tau}$ times the steady focal power. By linearity, after switch-on the focal power differs from its steady value by minus the expression (9).

## 5. Two heated poles

Now let the power $P_p$ be absorbed in two circular poles of radius $a$ centred at $(\pm b,0)$, half in each and uniformly within each. They lie inside the disc and do not reach the axis: $a<b$ and $a+b<R$.

**Temperature.** Let $\zeta=x+iy$. A point source of power $p$ at the complex position $\zeta_0$, uniform through the thickness, gives

$$\theta=\frac{p}{2\pi\kappa d}\ln\left|\frac{R^2-\bar\zeta_0\zeta}{R(\zeta-\zeta_0)}\right| .$$

Near $\zeta_0$ this has the logarithm that carries the power $p$. On the rim $\zeta\bar\zeta=R^2$, so $|R^2-\bar\zeta_0\zeta|=R\,|\zeta-\zeta_0|$ and $\theta=0$.

For $\zeta$ outside a pole, the logarithm is harmonic in $\zeta_0$ throughout that pole. By the mean-value theorem its average over the pole is its value at the pole's centre. Adding the two poles gives, outside both,

$$\theta=\frac{P_p}{4\pi\kappa d}\ln\left|\frac{R^4-b^2\zeta^2}{R^2(\zeta^2-b^2)}\right|. \tag{10}$$

Expand about the axis, using $\mathrm{Re}\,\zeta^2=r^2\cos2\varphi$:

$$\theta=\frac{P_p}{4\pi\kappa d}\left[2\ln\frac Rb+S\,r^2\cos2\varphi+O(r^4)\right],\qquad S=\frac1{b^2}-\frac{b^2}{R^4}>0. \tag{11}$$

There is no term in $r^2$ without the factor $\cos2\varphi$. This agrees with the steady heat equation, which requires $\nabla^2\theta=0$ where no heat is absorbed.

**Stress term.** This heating is not axisymmetric, so $h$ contains a part $h_2r^2\cos2\varphi$. By (4), with $g=r^2\cos2\varphi$,

$$h_2=\frac{\int\theta g\,dA}{\int g^2\,dA},\qquad \int g^2dA=\frac{\pi R^6}{6}.$$

For the numerator take $G=\tfrac1{12}r^2(r^2-R^2)\cos2\varphi$. It satisfies $\nabla^2G=g$ and vanishes at the rim, as $\theta$ does. Green's identity and $\nabla^2\theta=-q/\kappa$ give

$$\int\theta g\,dA=\int G\,\nabla^2\theta\,dA=\frac1{12\kappa}\int q\,r^2(R^2-r^2)\cos2\varphi\,dA .$$

The last integral is $P_p/d$ times an average over a pole, the same for both poles by symmetry. Put $\zeta=b+u$ with $|u|<a$. Angular averaging about the pole's centre leaves

$$\langle r^2\cos2\varphi\rangle=\langle\mathrm{Re}\,\zeta^2\rangle=b^2,$$

$$\langle r^4\cos2\varphi\rangle=\langle\mathrm{Re}\,\zeta^3\bar\zeta\rangle=b^4+3b^2\langle|u|^2\rangle=b^4+\tfrac32a^2b^2 .$$

Hence

$$h_2=\frac{P_p}{4\pi\kappa d}\,H,\qquad H=\frac{2b^2}{R^6}\left(R^2-b^2-\tfrac32a^2\right). \tag{12}$$

**Astigmatic path.** Equations (5), (11) and (12) give

$$W-W(0)=\tfrac12\Phi_a\,r^2\cos2\varphi+O(r^4),\qquad \Phi_a=\frac{P_p}{2\pi\kappa}\left[\chi S-(n-1)\nu\alpha H\right]. \tag{13}$$

## 6. Core and poles together

Let a power $P_u$ be absorbed uniformly within $r<w$, in addition to $P_p$ in the poles. The heat and elastic equations are linear, so the paths add. With $\Phi_u=\chi P_u/(2\pi\kappa w^2)$ from (7),

$$W-W(0)=-\tfrac12r^2\left[\Phi_u-\Phi_a\cos2\varphi\right]+O(r^4).$$

Along $x$, through the poles, $\cos2\varphi=1$; along $y$, $\cos2\varphi=-1$. The focal powers on the axis are therefore

$$\boxed{\frac1{f_x}=\Phi_u-\Phi_a,\qquad \frac1{f_y}=\Phi_u+\Phi_a} \tag{14}$$

The uniform part gives the focus term, and the poles add the $\cos2\varphi$ astigmatic term.

**Its time constant.** The $\cos2\varphi$ part of $\theta$ is built from modes with $m=2$, and $h_2$ depends on that part alone. The slowest of these modes decays with

$$\tau_a=\frac{R^2}{j_{2,1}^2D},\qquad j_{2,1}^2= \text{26.4}. \tag{15}$$

Since $j_{2,1}>j_{0,1}$, the slowest astigmatic mode decays faster than the slowest focus mode.

## 7. Illustration: a dense flash-memory layer

The word lines of the model layer run along $y$, and the illumination has two poles on the $x$ axis. The pitch is chosen so that a first diffraction order of each pole falls on the other pole. This light heats the two poles. Light diffracted by the remaining patterns is modelled as a uniform background within $r<w$.

The geometry and absorbed powers are prescribed. The material constants are assumed values of a model glass.

| Quantity | Value |
|---|---|
| disc radius $R$ | 50 mm |
| thickness $d$ | 10 mm |
| background radius $w$ | 40 mm |
| pole distance $b$ from the axis | 30 mm |
| pole radius $a$ | 8 mm |
| background power $P_u$ | 20 mW |
| power in both poles $P_p$ | 80 mW |
| index $n$ (assumed) | 1.5 |
| $dn/dT$ (assumed) | 10⁻⁵ K⁻¹ |
| $\alpha$ (assumed) | 5 × 10⁻⁷ K⁻¹ |
| $\nu$ (assumed) | 0.2 |
| $\kappa$ (assumed) | 1.4 W/(m K) |
| $D$ (assumed) | 8 × 10⁻⁷ m²/s |

**Temperature.** Adding (6) and (11) at $r=0$ gives an axial rise of 0.629 K.

**Path coefficient.** Equation (5) gives $\chi=$ 1.03 × 10⁻⁵ K⁻¹.

**Focal powers.** The background contributes $\Phi_u=$ 1.46 × 10⁻⁵ m⁻¹, and the poles contribute $\Phi_a=$ 9.05 × 10⁻⁵ m⁻¹. In $\Phi_a$, the stress term $(n-1)\nu\alpha H$ amounts to 0.087 % of $\chi S$. Equation (14) gives

- $1/f_x=$ −7.59 × 10⁻⁵ m⁻¹,
- $1/f_y=$ 1.05 × 10⁻⁴ m⁻¹.

Here $\Phi_a>\Phi_u$, so near its axis the disc diverges light in the $xz$ plane and converges it in the $yz$ plane. At $r=$ 10 mm, the quadratic terms make the path on the $x$ axis longer than that on the $y$ axis by $\Phi_ar^2=$ 9.05 nm.

**Word lines.** The heating is symmetric under $x\to-x$, and so is $W$. The rays through the two pole centres thus acquire equal paths. The heating adds no relative phase between them and does not shift their interference fringes.

**Times.** Equation (8) gives $\tau=$ 540 s, and (15) gives $\tau_a=$ 118 s. For the background heating, $G_1=$ 1.43. After switch-off, the leading term of (9) falls to one tenth of the steady focus term at $t=\tau\ln(10\,G_1)=$ 1440 s.